**Ballistic resistance-width product of a two-dimensional electron gas**

For one isotropic valley with spin degeneracy two, at zero temperature and for a wide channel, the program tests $RW=(h/2e^2)\,\pi/k_F$ with $k_F=\sqrt{2\pi n}$. Here $R$ is the two-terminal resistance, $W$ the width, $n$ the sheet density and $k_F$ the Fermi wave number. It asserts that explicit state counting reproduces the density, and that numerically integrated and differentiated electron fluxes reproduce $RW$ for two masses and the factor $(m_x/m_y)^{1/4}$ for an elliptical valley, with $m_x$ along and $m_y$ across the current. A lattice Green-function calculation must give a transmission equal to the number of open modes, and a lower one when a slice is disordered. Thermal integrals over two-dimensional wave vectors must agree with the fixed density and with the one-dimensional conductance formula at 300 K, and the leading temperature correction must hold within 5 percent of itself at 77 K. The output gives 51.15 ohm micrometres at $10^{13}$ per square centimetre, and 72.3 or 36.2 for a mass ratio of 4, depending on the current direction. At the Fermi energy of the wide gas, not at its density, a strip with 12 open modes gives 54.1 when clean and 67.9 for one disordered slice. For a model mass of 0.2 electron masses the wide-channel value rises to 52.4 at 300 K.

## Check in Python

```python
"""Ballistic two-terminal resistance times width of a 2D electron gas.

Result under test (one valley, spin 2, isotropic band, zero temperature):
    R W = (h / 2e^2) * pi / kF,   kF = sqrt(2 pi n)
In Hartree atomic units this is R W = pi^2 / kF.
n: sheet density, kF: Fermi wave number, W: width (along y),
mx, my: masses along and across the current, mu: chemical potential.
An elliptical valley multiplies R W by (mx/my)^(1/4).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.special import expit

bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
ohm_per_au = const.hbar / const.e**2
ohm_um_per_au = ohm_per_au * bohr * 1e6

density_cm2 = 1e13
density = density_cm2 * 1e4 * bohr**2
k_fermi = np.sqrt(2 * np.pi * density)
rw_formula = np.pi**2 / k_fermi


def fermi_energy(mx, my):
    return np.pi * density / np.sqrt(mx * my)


def counted_density(mu, mx, my, box):
    """Count spin-degenerate plane waves below mu in a periodic square."""
    step = 2 * np.pi / box
    largest = int(np.sqrt(2 * max(mx, my) * mu) / step) + 2
    k = step * np.arange(-largest, largest + 1)
    energy = k[:, None]**2 / (2 * mx) + k[None, :]**2 / (2 * my)
    return 2 * np.count_nonzero(energy < mu) / box**2


def right_moving_flux(mu, mx, my):
    """Integrate the velocity over occupied states with kx > 0."""
    ky_max = np.sqrt(2 * my * mu)

    def kx_max(ky):
        return np.sqrt(max(0.0, 2 * mx * (mu - ky**2 / (2 * my))))

    value, _ = dblquad(lambda kx, ky: kx / mx, -ky_max, ky_max,
                       0.0, kx_max, epsabs=0.0, epsrel=1e-9)
    return 2 * value / (2 * np.pi)**2


def rw_from_flux(mx, my):
    mu = fermi_energy(mx, my)
    h = 0.01 * mu
    slope = (right_moving_flux(mu + h, mx, my)
             - right_moving_flux(mu - h, mx, my)) / (2 * h)
    return 1 / slope


# Density from explicit state counting, circular and elliptical valleys
box = 2 * np.pi * 300.3 / k_fermi
count_circle = counted_density(fermi_energy(0.2, 0.2), 0.2, 0.2, box)
count_ellipse = counted_density(fermi_energy(0.8, 0.2), 0.8, 0.2, box)
assert abs(count_circle / density - 1) < 1e-3
assert abs(count_ellipse / density - 1) < 1e-3

# Conductance from the flux of right movers, without counting modes
rw_light = rw_from_flux(0.2, 0.2)
rw_heavy = rw_from_flux(1.0, 1.0)
assert abs(rw_light / rw_formula - 1) < 1e-4
assert abs(rw_heavy / rw_formula - 1) < 1e-4
assert abs(rw_light * ohm_um_per_au - 51) < 0.5

# Elliptical valley at the same density, both orientations
rw_along_heavy = rw_from_flux(0.8, 0.2)
rw_along_light = rw_from_flux(0.2, 0.8)
assert abs(rw_along_heavy / (rw_formula * 4**0.25) - 1) < 1e-4
assert abs(rw_along_light / (rw_formula * 4**-0.25) - 1) < 1e-4

# Lattice strip with hard walls; energies in units of the hopping
spacing = 10.0
sites = 94
strip_width = (sites + 1) * spacing
slice_h = (4 * np.eye(sites) - np.eye(sites, k=1)
           - np.eye(sites, k=-1)).astype(complex)
identity = np.eye(sites, dtype=complex)
z = (k_fermi * spacing)**2 + 1e-6j


def lead_self_energy():
    """Surface Green function of a half-infinite strip by decimation."""
    surface, bulk = slice_h.copy(), slice_h.copy()
    forward, backward = -identity, -identity
    for _ in range(60):
        g = np.linalg.inv(z * identity - bulk)
        fgb = forward @ g @ backward
        bgf = backward @ g @ forward
        surface = surface + fgb
        bulk = bulk + fgb + bgf
        forward = forward @ g @ forward
        backward = backward @ g @ backward
        if max(abs(forward).max(), abs(backward).max()) < 1e-13:
            break
    else:
        raise RuntimeError("lead decimation did not converge")
    return np.linalg.inv(z * identity - surface)


sigma = lead_self_energy()
gamma = 1j * (sigma - sigma.conj().T)


def transmission(potential):
    g = np.linalg.inv(z * identity - slice_h - np.diag(potential)
                      - 2 * sigma)
    return np.trace(gamma @ g @ gamma @ g.conj().T).real


open_modes = int(np.floor(k_fermi * strip_width / np.pi))
t_clean = transmission(np.zeros(sites))
random = np.random.default_rng(7)
t_disordered = transmission(random.uniform(-1, 1, sites))
assert abs(t_clean - open_modes) < 1e-3
assert 0 < t_disordered < t_clean - 0.1
rw_strip = np.pi * strip_width / t_clean
rw_disordered = np.pi * strip_width / t_disordered

# Finite temperature at fixed density, isotropic model mass
mass = 0.2
e_fermi = fermi_energy(mass, mass)


def thermal_state(temperature):
    kt = const.k * temperature / hartree
    mu = e_fermi + kt * np.log1p(-np.exp(-e_fermi / kt))
    k_max = np.sqrt(2 * mass * (mu + 40 * kt))
    return kt, mu, k_max


def rw_thermal(temperature):
    kt, mu, k_max = thermal_state(temperature)

    def integrand(k):
        u = (k**2 / (2 * mass) - mu) / kt
        return k * (k / mass) * expit(u) * expit(-u) / kt

    value, _ = quad(integrand, 0, k_max, points=[np.sqrt(2 * mass * mu)],
                    epsabs=0.0, epsrel=1e-9, limit=200)
    return np.pi**2 / value


kt_room, mu_room, k_max_room = thermal_state(300.0)
nodes, weights = np.polynomial.legendre.leggauss(300)
k = 0.5 * k_max_room * (nodes + 1)
w = 0.5 * k_max_room * weights
u = ((k[:, None]**2 + k[None, :]**2) / (2 * mass) - mu_room) / kt_room
area = w[:, None] * w[None, :]
density_thermal = 8 * np.sum(area * expit(-u)) / (2 * np.pi)**2
g_thermal = 4 * np.sum(area * k[:, None] / mass * expit(u) * expit(-u)
                       / kt_room) / (2 * np.pi)**2
rw_room = rw_thermal(300.0)
assert abs(density_thermal / density - 1) < 1e-6
assert abs(g_thermal * rw_room - 1) < 1e-6
assert rw_room > rw_formula

# Leading low-temperature law; higher orders are about 1.5 percent of it
kt_cold = thermal_state(77.0)[0]
rise_cold = rw_thermal(77.0) / rw_formula - 1
rise_leading = np.pi**2 / 24 * (kt_cold / e_fermi)**2
assert abs(rise_cold / rise_leading - 1) < 0.05

mev = hartree / const.e * 1e3
print(f"sheet density: {density_cm2:.1e} cm^-2")
print(f"sheet density in atomic units: {density:.5e} bohr^-2")
print(f"Fermi wave number: {k_fermi:.6f} bohr^-1")
print(f"modes per width: {k_fermi / np.pi / (bohr * 1e6):.2f} per um")
print(f"resistance of one spin-degenerate mode: {np.pi * ohm_per_au:.2f} ohm")
print(f"atomic unit of resistance: {ohm_per_au:.3f} ohm")
print(f"Bohr radius: {bohr * 1e6:.6e} um")
print(f"R W, formula: {rw_formula:.3f} atomic units")
print(f"R W, formula: {rw_formula * ohm_um_per_au:.3f} ohm um")
print(f"R W, flux, mass 0.2: {rw_light * ohm_um_per_au:.3f} ohm um")
print(f"R W, flux, mass 1.0: {rw_heavy * ohm_um_per_au:.3f} ohm um")
print(f"half share per contact: {rw_formula * ohm_um_per_au / 2:.3f} ohm um")
print(f"counted/input density, circle: {count_circle / density:.6f}")
print(f"counted/input density, ellipse: {count_ellipse / density:.6f}")
print(f"R W, mx=0.8 my=0.2: {rw_along_heavy * ohm_um_per_au:.3f} ohm um")
print(f"R W, mx=0.2 my=0.8: {rw_along_light * ohm_um_per_au:.3f} ohm um")
print(f"strip width: {strip_width:.0f} bohr")
print(f"strip lattice spacing: {spacing:.0f} bohr")
print(f"strip kF W / pi: {k_fermi * strip_width / np.pi:.3f}")
print(f"strip open modes: {open_modes}")
print(f"strip transmission, clean: {t_clean:.5f}")
print(f"strip transmission, disordered slice: {t_disordered:.3f}")
print(f"strip R W, clean: {rw_strip * ohm_um_per_au:.3f} ohm um")
print(f"strip R W, disordered: {rw_disordered * ohm_um_per_au:.3f} ohm um")
print(f"model mass for thermal case: {mass:.1f} electron masses")
print(f"Fermi energy, model mass: {e_fermi * mev:.2f} meV")
print(f"thermal energy at 300 K: {kt_room * mev:.2f} meV")
print(f"chemical potential at 300 K: {mu_room * mev:.2f} meV")
print(f"R W at 300 K: {rw_room * ohm_um_per_au:.3f} ohm um")
print(f"rise at 300 K: {100 * (rw_room / rw_formula - 1):.2f} percent")
print(f"rise at 77 K, integral: {100 * rise_cold:.4f} percent")
print(f"rise at 77 K, leading law: {100 * rise_leading:.4f} percent")
print("done: every assertion held")
```

Printed output:

```
sheet density: 1.0e+13 cm^-2
sheet density in atomic units: 2.80029e-04 bohr^-2
Fermi wave number: 0.041946 bohr^-1
modes per width: 252.31 per um
resistance of one spin-degenerate mode: 12906.40 ohm
atomic unit of resistance: 4108.236 ohm
Bohr radius: 5.291772e-05 um
R W, formula: 235.293 atomic units
R W, formula: 51.152 ohm um
R W, flux, mass 0.2: 51.153 ohm um
R W, flux, mass 1.0: 51.153 ohm um
half share per contact: 25.576 ohm um
counted/input density, circle: 1.000070
counted/input density, ellipse: 1.000000
R W, mx=0.8 my=0.2: 72.341 ohm um
R W, mx=0.2 my=0.8: 36.170 ohm um
strip width: 950 bohr
strip lattice spacing: 10 bohr
strip kF W / pi: 12.684
strip open modes: 12
strip transmission, clean: 11.99996
strip transmission, disordered slice: 9.561
strip R W, clean: 54.069 ohm um
strip R W, disordered: 67.859 ohm um
model mass for thermal case: 0.2 electron masses
Fermi energy, model mass: 119.69 meV
thermal energy at 300 K: 25.85 meV
chemical potential at 300 K: 119.44 meV
R W at 300 K: 52.439 ohm um
rise at 300 K: 2.51 percent
rise at 77 K, integral: 0.1283 percent
rise at 77 K, leading law: 0.1264 percent
done: every assertion held
```
